\section*{Fringe Phase and Displacement Ambiguity for a Buried Strained Layer}

\section{What symmetry fixes}

A crystal carries a thin strained layer, and above it a cap identical to the substrate. The layer displaces the cap outward by $u$ from the position it would have if the substrate lattice continued through the layer. Consider a reflection from planes of spacing $d$ parallel to the surface. By what phase $\varphi(u)$ does the displacement shift the cap's diffracted wave?

Two successive rigid displacements multiply the wave by two phase factors, so $\varphi(u_1+u_2)=\varphi(u_1)+\varphi(u_2)$. A continuous function with this property is linear. At the first-order Bragg condition of these planes, moving the cap by one spacing adds one full cycle, so $\varphi(d)=2\pi$. Hence
\begin{equation}
\varphi=\frac{2\pi u}{d}.
\end{equation}
The wave cannot distinguish $u$ from $u+d$. The argument does not yet give the shift of the measured fringes, because intensity contains interference between several waves. That shift turns out to be half of $\varphi$.

\section{Model and conventions}

Let $z$ point outward and let $Q=4\pi\sin\theta/\lambda$ be the scattering vector, for wavelength $\lambda$ and glancing angle $\theta$. A plane at $z$ contributes its scattering strength times $e^{iQz}$. Write
\begin{equation}
Q=Q_B+q,\qquad Q_B=\frac{2\pi}{d},
\end{equation}
so that $q$ is measured from the substrate peak.

The layer has $N$ planes of spacing $d_L$; the cap has $M$ planes of spacing $d$. Their thicknesses are $t_L=Nd_L$ and $t_C=Md$, and
\begin{equation}
u=N(d_L-d),\qquad t_L=Nd+u. \label{u}
\end{equation}
Substrate and cap planes have strength $F$, layer planes $F_L=\rho F$, with $\rho$ real. Scattering is single, interfaces are sharp and the layer is coherent, meaning that it keeps the substrate's in-plane lattice constant. Each plane sits at the centre of a slab as thick as its own spacing, so the gap across an interface is the mean of the two spacings.

\section{Adding the three waves}

Put $z=0$ at the top of the substrate. Its planes lie at $-(n+\tfrac12)d$, with $n=0,1,2,\ldots$ Weak absorption makes the infinite sum converge; taking it to zero afterwards gives
\begin{align}
A_S&=F\sum_{n=0}^{\infty}e^{-iQ(n+1/2)d}
=\frac{Fe^{-iQd/2}}{1-e^{-iQd}}\nonumber\\
&=\frac{F}{e^{iQd/2}-e^{-iQd/2}}
=\frac{F}{2i\sin(Qd/2)}.
\end{align}
The layer planes lie at $(j+\tfrac12)d_L$, so
\begin{equation}
A_L=F_Le^{iQd_L/2}\frac{e^{iQNd_L}-1}{e^{iQd_L}-1}
=F_L\frac{e^{iQt_L}-1}{2i\sin(Qd_L/2)}.
\end{equation}
The cap sum has the same form with spacing $d$, but starts at $t_L$:
\begin{equation}
A_C=Fe^{iQt_L}\frac{e^{iQt_C}-1}{2i\sin(Qd/2)}.
\end{equation}
Define
\begin{equation}
g=\rho\,\frac{\sin(Qd/2)}{\sin(Qd_L/2)}.
\end{equation}
With the common factor taken out, the total is
\begin{align}
A&=\frac{F}{2i\sin(Qd/2)}
\left[1+g(e^{iQt_L}-1)+e^{iQt_L}(e^{iQt_C}-1)\right]\nonumber\\
&=\frac{F}{2i\sin(Qd/2)}
\left[(1-g)(1-e^{iQt_L})+e^{iQ(t_L+t_C)}\right]. \label{amp}
\end{align}

Now remove whole cycles. Since $Q_BNd=2\pi N$, Eq.~\eqref{u} gives
\begin{equation}
Qt_L=2\pi N+\frac{2\pi u}{d}+qt_L.
\end{equation}
Thus $e^{iQt_L}=e^{i\psi}$, where
\begin{equation}
\psi=\frac{2\pi u}{d}+qt_L. \label{psi}
\end{equation}
Similarly $Q_Bt_C=2\pi M$, so $e^{iQt_C}=e^{iqt_C}$.

\section{From amplitude to fringes}

Set $s=\sin(\psi/2)$ and use $1-e^{i\psi}=-2is\,e^{i\psi/2}$. The bracket in Eq.~\eqref{amp} is then
\begin{equation}
B=-2i(1-g)s\,e^{i\psi/2}+e^{i(\psi+qt_C)}.
\end{equation}
The squared moduli of its terms are $4(1-g)^2s^2$ and $1$. Their cross term is
\begin{align}
&2\,\mathrm{Re}\left[-2i(1-g)s\,e^{i\psi/2}e^{-i(\psi+qt_C)}\right]\nonumber\\
&\quad=-4(1-g)s\sin\left(qt_C+\frac{\psi}{2}\right),
\end{align}
because $\mathrm{Re}(-ie^{-i\alpha})=-\sin\alpha$. Also $\sin^2(Qd/2)=\sin^2(\pi+qd/2)=\sin^2(qd/2)$. Therefore
\begin{equation}
I=\frac{|F|^2}{4\sin^2(qd/2)}P(q),
\end{equation}
\begin{equation}
P=1+4(1-g)^2s^2-4(1-g)s\sin\left(qt_C+\frac{\psi}{2}\right). \label{pattern}
\end{equation}
Within this model the layer's own scattering enters through the real factor $1-g$. It changes the contrast and the background, but not the argument of the sine.

\subsection{Why the visible shift is half}

For $|q|t_L\ll1$ and $|g|\ll1$, Eq.~\eqref{pattern} becomes
\begin{equation}
P\simeq1+4\sin^2\frac{\pi u}{d}
-4\sin\frac{\pi u}{d}\sin\left(qt_C+\frac{\pi u}{d}\right). \label{thin}
\end{equation}
The identity $2\sin a\sin b=\cos(a-b)-\cos(a+b)$ turns the last term into
\begin{equation}
-2\cos(qt_C)+2\cos\left(qt_C+\frac{2\pi u}{d}\right).
\end{equation}
The first cosine is interference between the top and bottom of the cap, which move together, so it has no displacement phase. The second is interference between the top of the cap and the top of the substrate, and carries the full phase $\varphi$. Their sum is a single fringe with phase $\varphi/2=\pi u/d$.

When $u$ grows by $d$, both sines in the product of Eq.~\eqref{thin} change sign, and the pattern repeats. For $0<u<d$ the prefactor is positive and the fringe phase is $\pi u/d$; other values are first reduced to this interval. A small increase $\delta u$ at fixed $t_C$ moves the fringes by $\delta q\simeq-\pi\,\delta u/(d\,t_C)$, towards lower angle.

This half shift was tested with explicit plane sums for $N=8$, $M=20\,000$ and $\rho=1$, fitting a sine and a cosine over one fringe. Displacements of $0.20d$, $0.35d$ and $0.60d$ gave fringe phases of $36.1^\circ$, $63.1^\circ$ and $108.2^\circ$, against $36^\circ$, $63^\circ$ and $108^\circ$ from $\pi u/d$. A displacement of $1.35d$ gave $63.1^\circ$, as did $0.35d$.

\section{What is determined, and what is not}

\subsection{Uniqueness within one spacing}

Expand the sine in Eq.~\eqref{pattern} and call the coefficients of $\cos(qt_C)$ and $\sin(qt_C)$ $C$ and $S$:
\begin{equation}
C=-4(1-g)\sin^2\frac{\psi}{2},\qquad
S=-4(1-g)\sin\frac{\psi}{2}\cos\frac{\psi}{2}.
\end{equation}
Unless both vanish,
\begin{equation}
\frac{C}{S}=\tan\frac{\psi}{2}.
\end{equation}
The tangent has period $\pi$, so it fixes $\psi/2$ modulo $\pi$ and $\psi$ modulo $2\pi$. An unknown intensity scale and the contrast factor cancel. Extrapolating to $q=0$ gives $2\pi u/d$ modulo $2\pi$, hence $u$ modulo $d$.

The extrapolation needs fringes at finite $q$. At $q=0$ itself $g=0$ for a strained layer with $u/d$ not an integer, and Eq.~\eqref{pattern} gives $P=1+4s^2-4s^2=1$ for every such $u$. Measuring both sides of the peak helps: an error $\delta t_C$ in cap thickness adds the phase $q\,\delta t_C$, which is odd in $q$ and vanishes at the origin.

\subsection{The origin of the ambiguity}

The cap begins at
\begin{equation}
t_L=Nd+u=(N-1)d+(u+d).
\end{equation}
A layer with one plane fewer and a displacement larger by $d$ leaves the cap in the same place. The substrate and cap waves are then identical at every $q$. Displacement is defined by comparison with a counted number of planes, and these two waves do not contain the count.

If $N$ is held fixed and $u$ grows by $d$, the cap does move. Its wave then gains $e^{i(Q_B+q)d}=e^{iqd}$. This is unity at the Bragg condition and close to unity while $|q|d\ll1$. The layer's own wave changes as well. ``Modulo $d$'' is therefore a statement about the fringe phase extrapolated to one reflection, not about every feature of a wide scan.

\subsection{The general rule}

For a reflection with reciprocal vector $\mathbf G$, moving every cap atom by $\mathbf u$ multiplies the cap wave by $e^{i\mathbf G\cdot\mathbf u}$. As $|\mathbf G|=2\pi/d_{hkl}$, one reflection gives the component of $\mathbf u$ along the plane normal, modulo $d_{hkl}$. If $\mathbf u$ changes by a lattice vector $\mathbf R$, then $\mathbf G\cdot\mathbf R$ is a multiple of $2\pi$ for every reflection, and no cap phase can reveal the change.

For vertical displacement in a cubic crystal of lattice constant $a$, $G_z=2\pi l/a$, so the modulus is $a/l$. Reflections 004 and 115 have moduli $a/4$ and $a/5$. A change hidden from both satisfies $ma/4=na/5$ with integers $m,n$, or $5m=4n$. The smallest non-zero solution is $m=4$, a change of $a$. Together they extend the unambiguous range from $a/4$ to $a$.

\section{Limits and the layer peak}

\textbf{Integer displacement.} If $u$ is a non-zero multiple of $d$, $s=\sin(qt_L/2)$ up to a sign, and the fringes vanish as $q\to0$. The cap is back in phase with the substrate.

\textbf{No strain.} If $d_L=d$, then $u=0$ and $g=\rho$. The fringe amplitude is $4|(1-\rho)\sin(qt_L/2)|$, due to chemical contrast alone. For $\rho=1$ as well, $P=1$: the crystal is uninterrupted and there are no fringes.

\textbf{The layer's own peak.} The layer planes scatter in phase when $(Q_B+q)d_L=2\pi$, that is at $q=-\kappa$ with
\begin{equation}
\kappa=\frac{Q_B(d_L-d)}{d_L},\qquad
\kappa t_L=Q_BN(d_L-d)=\frac{2\pi u}{d}. \label{kappa}
\end{equation}
The first zero of the layer amplitude is $2\pi/t_L$ from its maximum. The separation of layer and substrate peaks, in units of this width, is therefore $|u|/d$. A resolved layer peak needs $|u|$ of about $d$ or more. With $N$ known, its position then selects the branch. The measured maximum is drawn towards the substrate peak by interference with the other waves, strongly so when $|u|$ is close to $d$, so it should be compared with the full calculated curve rather than with $\kappa$ alone.

\section{Worked example: an InGaAs quantum well}

Take 30 monolayers of In$_{0.2}$Ga$_{0.8}$As in (001) GaAs, measured at 004 with $\lambda=0.154$ nm. Each monolayer holds two 004 planes, so $N=60$; the cap has $M=1060$. Lattice constants, elastic constants and scattering factors are rough typical values, interpolated linearly in composition. Alternating group-III and arsenic planes are replaced by their mean, giving $\rho=44.8/42=1.067$.

\textbf{Strain.} The free layer has $a_L=0.5734$ nm and the substrate $0.5653$ nm, so $\varepsilon_\parallel=0.5653/0.5734-1=-1.41\%$. The elastic energy density is
\begin{equation}
W=\frac{C_{11}}2(2\varepsilon_\parallel^2+\varepsilon_\perp^2)
+C_{12}(\varepsilon_\parallel^2+2\varepsilon_\parallel\varepsilon_\perp).
\end{equation}
The surface is free to move, so $\partial W/\partial\varepsilon_\perp=C_{11}\varepsilon_\perp+2C_{12}\varepsilon_\parallel=0$. With $C_{11}=111.8$ GPa and $C_{12}=52.2$ GPa,
\begin{equation}
\varepsilon_\perp=-\frac{2C_{12}}{C_{11}}\varepsilon_\parallel=1.32\%.
\end{equation}
Hence $d_L=a_L(1+\varepsilon_\perp)/4=0.14524$ nm, while $d=0.5653/4=0.14133$ nm.

\textbf{Phase.} Keeping unrounded spacings,
\begin{equation}
u=60(d_L-d)=0.235\ \text{nm}=1.66\,d.
\end{equation}
The cap wave is shifted by $598.5^\circ$, equivalent to $238.5^\circ$, and the visible fringe phase is $119.3^\circ$. The reduced displacement is $0.094$ nm. It is also equivalent to $0.0936-0.1413=-0.0477$ nm, so this phase alone does not even give the sign of the strain.

The thicknesses are $t_L=8.71$ nm and $t_C=149.8$ nm. The sine in Eq.~\eqref{pattern} has period $2\pi/(t_C+t_L/2)=0.0408$ nm$^{-1}$, or 123 arcsec in incidence angle. A $5^\circ$ error in visible phase means an error of $d(5/180)=0.004$ nm in $u$: the method is fine within a branch and blind between branches.

\textbf{Other branches.} At fixed $N$, compositions $x=0.080$ and $x=0.318$ give $u=0.094$ nm and $0.376$ nm, one spacing below and above. Curves summed plane by plane for all three compositions were fitted over $0.015\le|q|\le0.10$ nm$^{-1}$, with phase, cap thickness, scale and a smooth contrast factor free. Each returned $0.0936$ nm. Knowing $x$ to better than about $0.06$ would select the branch. So would 115, whose cap phases are $298^\circ$, $28^\circ$ and $118^\circ$ in order of increasing $x$, or the layer peak. The layer wave alone is strongest at $q=-0.49$, $-1.20$ and $-1.89$ nm$^{-1}$. By the criterion above the first of these peaks is not resolved, but the other two are. In the total intensity, averaged over the cap fringes, interference with the substrate and cap waves moves those two to about $-1.06$ and $-1.81$ nm$^{-1}$.

\textbf{The whole curve.} Now change $u$ with $N$, $M$ and $\rho$ held fixed. For $0.005\le|q|\le0.03$ nm$^{-1}$, adding $d$ changes the intensity by no more than about $1.4\%$ of its original value at the same $q$; adding $d/2$ changes it by up to $231\%$. Over the fitting range, adding $d$ changes it by up to $20\%$. Both $qd$ and $g$ contribute, and this comparison does not separate them. The full intensity curve can thus hint at the branch even when the fitted phase cannot.

\section{The model beside a real well}

Wells of roughly this composition and thickness are used in near-infrared lasers. Laser structures can have thick AlGaAs claddings, whose own small mismatch adds displacement; the single GaAs cap here is closer to a test structure.

\textbf{Interfaces.} Real interfaces are not sharp, because indium segregates during growth. With a rough 80\% of the surface indium passed on at each monolayer, the total displacement is $0.2345$ nm instead of $0.2350$ nm. The fit recovers the graded value, modulo $d$, to within $0.0004$ nm; with 90\% passed on, its error grows to about $0.002$ nm. One monolayer more or less matters more: it shifts the cap phase by $20^\circ$, or $0.008$ nm in $u$.

\textbf{Scattering.} Single scattering fails near the substrate peak, where total reflection has a half width of $0.0015$ nm$^{-1}$. The fit starts ten times farther out. Fitting a curve that includes multiple scattering and absorption changes the recovered $u$ by $0.00002$ nm from its true reduced value, if $q=0$ is held at the centre of the total-reflection range. Other choices of fit can give a few ten-thousandths of a nanometre. The origin matters more: absorption can move the highest point of the substrate peak towards one edge of that range, and taking this point as $q=0$ can cost about $0.01$ nm. The different refractive index of the layer changes the cap phase by only about $0.03^\circ$.

\textbf{Coherence.} If dislocations relax the layer, $u=N(d_L-d)$ with the coherent $d_L$ no longer holds. A rough isotropic estimate equates the misfit force on a dislocation threading the layer with the line tension of the two segments it leaves at the interfaces. For shear modulus $\mu$ and layer thickness $h$, the biaxial stress $2\mu|\varepsilon_\parallel|(1+\nu)/(1-\nu)$ gives the force $2\mu|\varepsilon_\parallel|\,bh\cos\beta\,(1+\nu)/(1-\nu)$, and each segment has the approximate tension $\mu b^2(1-\nu\cos^2\alpha)[\ln(h/b)+1]/[4\pi(1-\nu)]$. Setting the force equal to twice the tension at $h=h_c$ gives
\begin{equation}
h_c=\frac{b(1-\nu\cos^2\alpha)}{4\pi|\varepsilon_\parallel|(1+\nu)\cos\beta}
\left(\ln\frac{h_c}{b}+1\right).
\end{equation}
Here $b=0.400$ nm is the Burgers vector length, $\nu=C_{12}/(C_{11}+C_{12})=0.318$, and $\alpha=\beta=60^\circ$ are its angles to the dislocation line and to the in-plane direction normal to that line. The physical solution, with $h_c>b$, is about $14$ nm, above the well's $8.71$ nm. This holds for the capped layer only. Setting the force equal to a single tension, as for the layer before it is capped, gives about $6$ nm, and a single segment under the cap, with $h$ in the logarithm replaced by the full depth $h+t_C$, gives about $11$ nm. The estimate thus supports coherence of the capped well, provided the layer did not relax while it was growing past the lower threshold. For the alternative composition $x=0.318$ the two-segment formula gives about $8$ nm, below that layer's $8.86$ nm, so the upper branch assumes a layer that has not relaxed despite exceeding this threshold. The numerical output gives the remaining inputs and values.

\section*{Values computed for the example and the checks}
\begin{verbatim}
inputs: wavelength 0.154 nm, indium fraction 0.2
lattice constants GaAs, InAs: 0.5653, 0.6058 nm
C11, C12 GaAs: 119.0, 54.0 GPa
C11, C12 InAs: 83.0, 45.0 GPa
scattering factors Ga, As, In: 20.0, 22.0, 34.0 electrons
planes in layer, cap: 60, 1060
free layer lattice constant: 0.5734 nm
layer C11, C12: 111.8, 52.2 GPa
in-plane, normal strain: -1.413, 1.319 %
spacing d, d_L: 0.14133, 0.14524 nm
layer, cap thickness: 8.714, 149.80 nm
scattering ratio rho: 1.0667
Q_B: 44.459 1/nm; Bragg angle: 33.01 deg
cap displacement u: 0.2350 nm = 1.6625 d
u modulo d: 0.0936 nm
cap wave phase: total 598.5 deg, modulo 360: 238.5 deg
visible fringe shift, u modulo d: 119.3 deg
fringe spacing: 0.04076 1/nm = 122.9 arcsec
largest relative error of intensity law: 3.6e-05
thin-layer test u/d=0.20: fringe shift 36.12 deg
thin-layer test u/d=0.35: fringe shift 63.13 deg
thin-layer test u/d=0.60: fringe shift 108.15 deg
thin-layer test u/d=1.35: fringe shift 63.12 deg
branch +0: x=0.2000, u=0.2350 nm, fit=0.0936 nm
  phase 004 238.5, 115 28.1 deg; layer peak q=-1.198 1/nm
branch -1: x=0.0804, u=0.0936 nm, fit=0.0936 nm
  phase 004 238.5, 115 298.1 deg; layer peak q=-0.486 1/nm
branch +1: x=0.3175, u=0.3763 nm, fit=0.0936 nm
  phase 004 238.5, 115 118.1 deg; layer peak q=-1.889 1/nm
curve change, u+d, silent layer, |q|<=0.03: 0.54 %
curve change, u+d, real layer, |q|<=0.03: 1.3 %
curve change, u+d/2, real layer, |q|<=0.03: 230.6 %
curve change, u+d, real layer, |q|<=0.10: 20.4 %
fit range: 0.015 <= |q| <= 0.10 1/nm
total-reflection half width: 0.00148 1/nm
absorption coefficient: 0.040 1/um
u error from multiple scattering, absorption: 0.00002 nm
segregation carry fraction: 0.8
graded-layer displacement: 0.2345 nm
u error from segregation: 0.00033 nm
layer refraction phase: 0.031 deg
cap phase per monolayer step: 20.0 deg
critical thickness of capped layer: 14.4 nm
\end{verbatim}
